# Semiconductor band edges on the hydrogen scale from three supercells

## Problem

A semiconductor in contact with water has been treated in three periodic supercells: bulk solid (S), bulk water (W) and an interface cell (I) holding a slab of each. In each cell the zero of electrostatic potential is arbitrary. Let $v=-e\phi$ be the electrostatic energy of an electron, with $e>0$, and let a bar denote its average over a bulk-like region, taken over whole periods in the solid and also over time in the water. The supplied data, in eV, are

- solid cell: valence and conduction edges $\varepsilon_v^S=5.30$ and $\varepsilon_c^S=8.40$, with $\bar v^S=1.20$;
- interface cell: $\bar v_S^I=-5.30$ in the middle of the solid, $\bar v_W^I=2.10$ in the middle of the water;
- water cell: $\bar v^W=-0.40$, and a free energy $D=14.80$ for taking a proton from solution at 1 mol/L to an ideal gas at 1 mol/L, at that cell's potential zero.

The surface is uncharged, which fixes the pH at its point of zero charge, 5.5. The temperature is 298.15 K. These are round numbers in the rough regime of rutile TiO₂, not the output of a TiO₂ calculation.

(a) Place both band edges on the standard hydrogen electrode (SHE) scale. (b) Show that the three potential zeros cancel. (c) Decide whether that cancellation proves the alignment right.

For (c), use a planar model with frozen charge. Solid planes are 0.40 nm apart and water planes 0.30 nm apart. Each has a positive core of $Q=40$ (solid) or $15$ (water) $e/\mathrm{nm}^2$, with Gaussian width $s_1=0.05$ nm, and an equal negative cloud of width $s_2=0.09$ nm. At each interface a double layer of $P=0.50\ e/\mathrm{nm}^2$ and spacing $d=0.10$ nm has its positive side towards the solid.

## First estimate by scaling

Can the interface term be left out? Electron clouds extend beyond the positive cores, so the mean potential inside matter is positive. Poisson's equation gives its scale: charge per area, times the cloud width squared, divided by $\epsilon_0$ and the period $a$. Keeping the factor ½ derived below, but ignoring the core width and the double layer,

$$\bar v\sim-\frac{e^2Qs_2^2}{2\epsilon_0a}.$$

With $e/\epsilon_0=18.1$ V nm per $e/\mathrm{nm}^2$, this is $-7.3$ eV in the model solid and $-3.7$ eV in the model water. The estimated step, taken before rounding, is $-3.7$ eV, larger than the 3.1 eV gap in the supplied data. The interface term cannot be dropped.

## Exact solution

**The hydrogen level.** Let $\varepsilon_H$ be the electron energy at which $\mathrm{H^+(aq)}+e^-\rightleftharpoons\tfrac12\mathrm{H_2}$ is in equilibrium at standard conditions:

$$\mu(\mathrm{H^+,aq})+\varepsilon_H=\tfrac12\mu(\mathrm{H_2}).$$

By definition $D=\mu(\mathrm{H^+,g})-\mu(\mathrm{H^+,aq})$. Eliminating the aqueous proton gives

$$\varepsilon_H^W=D-G_g,\qquad G_g=\mu(\mathrm{H^+,g})-\tfrac12\mu(\mathrm{H_2}).$$

Take separated neutral H atoms as the zero of energy. An ideal gas of density $n$ and thermal wavelength $\lambda=h/\sqrt{2\pi mkT}$ contributes $kT\ln(n\lambda^3)$. With the ionization energy 13.598 eV,

$$\mu(\mathrm{H^+,g})=13.598-0.190=13.408\ \mathrm{eV}.$$

For H₂ at 1 bar the terms are the well depth, the zero-point energy, rotation and translation:

$$\mu(\mathrm{H_2})=-4.732+0.273-0.016-0.299=-4.775\ \mathrm{eV}$$

after rounding. The well depth and harmonic zero-point energy come from a CCSD/cc-pVQZ bond curve. The rotational sum weights even and odd levels by ¼ and ¾. This removes the molecule's nuclear-spin factor of 4, half of whose logarithm cancels the factor of 2 of the free proton. Hence

$$G_g=13.408+\tfrac12(4.775)=15.796\ \mathrm{eV},\qquad \varepsilon_H^W=14.80-15.796=-0.996\ \mathrm{eV}.$$

Going from the cc-pVTZ to the cc-pVQZ basis deepens the well by 0.032 eV and so changes $G_g$ by 0.016 eV, if the other terms are held fixed. The last digit of $G_g$ is still not converged. At the basis limit the well is about 4.748 eV deep, and anharmonicity lowers the zero-point energy by 0.003 eV. Together these raise $G_g$ to about 15.805 eV, which would make every electrode potential below about 0.01 V more negative and the hydrogen margin 0.08 eV instead of 0.07 eV.

**Joining the cells.** Deep inside the interface cell's solid, the potential energy is that of the bulk cell plus a constant $\delta_S$. Averaging both gives $\delta_S=\bar v_S^I-\bar v^S$, and every bulk level moves by the same constant. The same holds for the water. Thus, for a band edge $E$,

$$E^I=\varepsilon^S+\bar v_S^I-\bar v^S,\qquad
\varepsilon_H^I=\varepsilon_H^W+\bar v_W^I-\bar v^W.$$

Both levels now refer to one zero and may be subtracted:

$$\boxed{E-\varepsilon_H=(\varepsilon^S-\bar v^S)+(\bar v_S^I-\bar v_W^I)-(\varepsilon_H^W-\bar v^W)}$$

This requires field-free, bulk-like interiors. Strain, electronic method and the definition of the averaged potential must also match between cells.

An electron level higher in energy lies at a more negative electrode potential, so $U=-(E-\varepsilon_H)/e$. For the valence edge,

$$E_v-\varepsilon_H=4.100-7.400-(-0.596)=-2.704\ \mathrm{eV}.$$

Therefore $U_v=+2.70$ V versus SHE. The conduction edge is 3.10 eV higher in energy, so $U_c=-0.40$ V.

**Cancellation of the zeros.** Add constants $c_S,c_I,c_W$ to the electrostatic potentials of the three cells.

- Solid cell: $\varepsilon^S$ and $\bar v^S$ both change by $-ec_S$, so their difference is unchanged.
- Interface cell: both averages change by $-ec_I$, so their difference is unchanged.
- Water cell: the dissolved proton's free energy changes by $+ec_W$, while the gas reference stays at potential zero. Hence $D$ and $\varepsilon_H^W$ change by $-ec_W$, as does $\bar v^W$.

Each bracket is separately invariant.

**Why cancellation is not enough.** Multiply the interface bracket by a number $w$. The three zeros still cancel for any $w$, including $w=0$ (no interface calculation) and $w=-1$ (reversed sign).

A second invariance selects $w$. Suppose the reported potential includes an extra short-range function attached to every solid atom, with mean $b$, while the physical levels are unchanged. Then $\bar v^S$ and $\bar v_S^I$ both rise by $b$, and the result changes by $-b+wb=(w-1)b$. A reporting convention cannot move a physical level, so $w=1$.

**The model's potential step.** For one neutral, symmetric plane the potential vanishes on both sides. Integrating by parts twice, with no boundary terms, gives

$$\int\phi\,dx=\int\phi''\frac{x^2}{2}\,dx=-\frac1{2\epsilon_0}\int\rho x^2dx
=\frac{eQ(s_2^2-s_1^2)}{2\epsilon_0}.$$

The last step uses the second moments $+eQs_1^2$ of the core and $-eQs_2^2$ of the cloud. Division by the period gives the mean potential of the stack. The double layer raises the solid's potential by a further $ePd/\epsilon_0$. For electrons the signs reverse. Adding the terms before rounding them gives

$$\bar v_S^I-\bar v_W^I=-5.067+2.533-0.905=-3.438\ \mathrm{eV}.$$

**A route without averaged potentials.** In the planar model an electron of free mass moves in $v(x)$, and the top of the solid's lowest band serves as $E_v$. A classical proton has energy $e\phi$ plus a bonding term $-2[1+\cos(2\pi x/a_W)]$ eV, where $a_W$ is the water period and $x$ is measured from midway between water planes. Its free energy is $\mu_p=-kT\ln\langle e^{-V/kT}\rangle$, where $V$ is this total energy and the average runs over one water period. The constant $\tfrac12\mu(\mathrm{H_2})$ is set to zero, so $\varepsilon_H=-\mu_p$ and the model's absolute number has no electrochemical meaning.

In the interface cell alone, $E_v-\varepsilon_H=E_v+\mu_p$ is the energy of a neutral electron–proton pair. A potential shift cancels within it, and no averaged potential is needed. The slab has 40 solid periods and 12 water periods. Near a parabolic band maximum its standing waves have energies $E_n\simeq E_v-\eta n^2$, with $\eta$ a constant, so the two highest interior states give $E_v\simeq(4E_1-E_2)/3$.

Numerical diagonalization gives:

| Calculation | $E_v-\varepsilon_H$ (eV) |
|---|---:|
| interface cell alone | −9.744 |
| three cells, $w=1$ | −9.744 |
| three cells, $w=0$ | −6.305 |
| three cells, $w=-1$ | −2.867 |

Adding 3, −7 and 11 V to the solid, interface and water cells leaves all three values of the three-cell formula unchanged. With an attached term of mean $b=0.940$ eV, the $w=1$ result stays at −9.744 eV, while the $w=-1$ result moves by $-2b$ to −4.747 eV. This answers (c): cancellation is necessary, but it does not establish the alignment.

## Comparison of the estimate with the solution

The scaling estimate of the model step was −3.66 eV before rounding, against −3.44 eV. This closeness is partly accidental. Neglecting the core width makes the estimate 1.13 eV too negative, and neglecting the double layer makes it 0.90 eV too positive. Added to the two bulk terms, −6.31 eV, the estimate places the valence edge at −9.97 eV instead of −9.74 eV. It shows that the interface term matters, but a 0.2 eV error is too large for judging a small electrochemical margin.

## Reading the band edges

**Reversible hydrogen scale.** At a given pH the proton's chemical potential is lower by $kT\ln10\,\mathrm{pH}$, which raises the hydrogen level by the same amount. Hence

$$U_{\rm RHE}=U_{\rm SHE}+\frac{kT\ln10}{e}\,\mathrm{pH}.$$

At pH 5.5 the correction is $5.5\times0.05916=0.325$ V, so $U_v=3.03$ V and $U_c=-0.07$ V versus RHE. The valence edge lies 1.80 eV below the oxygen level, taken as roughly 1.23 V. The conduction edge lies 0.07 eV above the hydrogen level. Assumed independent sampling errors of 0.05 eV in the interface and proton terms combine to $\sqrt2\times0.05=0.07$ eV, as large as that margin.

**Moving to pH 0.** If the edges follow the Nernst slope, both move by +0.325 V versus SHE. A surface with a limited number of charged sites and a nonzero double-layer capacitance responds less. Let $N=5$ sites/nm² each carry charge $+e$, 0 or $-e$, with relative weights $\gamma e^y$, 1 and $\gamma e^{-y}$. Here $\gamma=10^{-\Delta pK/2}$, $\Delta pK=4$ and $y=[kT\ln10\,(5.5-\mathrm{pH})-e\psi]/kT$. For a double-layer capacitance $C=100\ \mu\mathrm{F/cm^2}$, the surface potential $\psi$ satisfies

$$C\psi=eN\frac{2\gamma\sinh y}{1+2\gamma\cosh y}.$$

At pH 0 the numerical root is $\psi=0.230$ V. The edges are then at 2.93 and −0.17 V versus SHE. As $C\to0$ the right side must vanish, so $y\to0$ and the Nernst shift returns. The root depends on the assumed parameters: it is 0.31, 0.28 and 0.18 V for $\Delta pK=0$, 2 and 6, and 0.27 V for $C=20\ \mu\mathrm{F/cm^2}$. It illustrates the mechanism and is not a prediction for TiO₂, whose flat-band potential is usually reported to follow roughly the Nernst slope.

**Neglected effects.** The fixed-lattice edges omit coupling to polar vibrations. For the Fröhlich coupling, second-order perturbation theory lowers the conduction edge by

$$\Delta=\frac{e^2\hbar\omega}{4\pi^2\epsilon_0}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right)\int_0^\infty\frac{dq}{\hbar\omega+\hbar^2q^2/2m}
=\frac{e^2}{8\pi\epsilon_0r_p}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right),$$

where $r_p=\sqrt{\hbar/2m\omega}$. Rough values $\hbar\omega=0.10$ eV, $\epsilon_\infty=6.5$, $\epsilon_s=100$ and the free-electron mass give 0.17 eV. With the other terms fixed, this would put the conduction edge about 0.10 eV below the hydrogen level at pH 5.5. The shift scales as $\sqrt m$, giving 0.12 eV for half and 0.24 eV for twice the free-electron mass. The formula assumes one isotropic mode and a delocalized electron, so it does not describe self-trapped electrons. It is to be added only to fixed-lattice edges; a measured gap already contains it.

A 0.5% strain mismatch with an assumed 10 eV deformation energy contributes 0.05 eV. For a point charge in a uniform dielectric, the interaction of the charged proton with its periodic images and the neutralizing background is about 0.02 eV for a 1.25 nm water cell of permittivity 78. This is not the whole finite-size error. The background inside the ion's unscreened cavity of radius $R$ adds a term of the same sign that scales as $R^2/L^3$, with $L$ the cell edge. In a continuum model the total is about 0.04, 0.06 and 0.08 eV for $R=0.10$, 0.15 and 0.20 nm.

**The real case.** The 3.1 eV gap is close to that of rutile, and a conduction edge within a few tenths of an eV of the hydrogen level is a reasonable regime for it. Real electrodes have defects, adsorbed ions and mixed facets, which break the assumption of one clean, uncharged surface. If the total charge density of a surface double layer of spacing $d$, polarization included, changes by $P$, both edges move by $ePd/\epsilon_0$ in potential. In the planar model, whose charge is frozen, $0.50\ e/\mathrm{nm}^2$ over 0.10 nm gives 0.90 V. Screening makes the shift from added ionic charge much smaller: with the capacitance of $100\ \mu\mathrm{F/cm^2}$ used above, the same $0.50\ e/\mathrm{nm}^2$ gives 0.08 V. Errors of the electronic-structure method in $\varepsilon^S-\bar v^S$ pass to the band edge one for one, and alignment does not remove them. For these data, the sign of the hydrogen-evolution margin at the point of zero charge is therefore undecided.
